# Singlet–Triplet Gap of a Two-Site Hubbard Metal–Metal Bond

## A bond without repulsion

Take two equivalent metal centres, each with one active orbital, and two electrons to share between them. Let \(a^\dagger_\sigma\) and \(b^\dagger_\sigma\) create an electron of spin \(\sigma\) in the orthonormal orbitals \(a\) and \(b\). An electron moves between the centres with amplitude \(-t\), and the relative phase of the orbitals is chosen so that \(t>0\). The energy of a single electron on either site is set to zero.

If the electrons do not repel each other, the problem is one of orbitals alone. The combinations \(g=(a+b)/\sqrt2\) and \(u=(a-b)/\sqrt2\) have energies \(-t\) and \(+t\). The singlet ground state has both electrons in \(g\) and energy \(-2t\). A triplet cannot place two electrons in one orbital, so it has one in \(g\) and one in \(u\), with energy zero. The singlet-triplet gap is therefore \(2t\).

The bonding pair contains more than shared electrons. Multiplying out its creation operators gives

\[
g^\dagger_\uparrow g^\dagger_\downarrow
=\tfrac12\left(a^\dagger_\uparrow a^\dagger_\downarrow
+b^\dagger_\uparrow b^\dagger_\downarrow
+a^\dagger_\uparrow b^\dagger_\downarrow
+b^\dagger_\uparrow a^\dagger_\downarrow\right).
\]

Each term has probability \(1/4\), so both electrons sit on the same metal half of the time. If double occupation costs an energy \(U\), this state pays \(U/2\) on average. For large \(U\) that is more than the bond is worth, and the electrons must arrange themselves differently.

In the opposite special case, \(t=0\) with \(U>0\), each metal keeps one electron. The two spins do not influence each other, and singlet and triplet are degenerate. The gap at large \(U\) must come from the small amount of hopping that survives.

## The model and its six states

With both effects present the Hamiltonian is

\[
H=-tT+U\left(n_{a\uparrow}n_{a\downarrow}+n_{b\uparrow}n_{b\downarrow}\right),
\qquad
T=\sum_\sigma\left(a^\dagger_\sigma b_\sigma+b^\dagger_\sigma a_\sigma\right).
\]

The gap is defined as \(J=E_{\text{triplet}}-E_{\text{lowest singlet}}\), which is positive when the singlet lies lower. The model leaves out all other orbitals, spin-orbit coupling, changes of geometry and, for the moment, every repulsion integral except \(U\).

Two electrons in four spin orbitals have six states. Two of them, \(a^\dagger_\uparrow b^\dagger_\uparrow|0\rangle\) and \(a^\dagger_\downarrow b^\dagger_\downarrow|0\rangle\), have parallel spins. The other four are

\[
|1\rangle=a^\dagger_\uparrow b^\dagger_\downarrow|0\rangle,\quad
|2\rangle=a^\dagger_\downarrow b^\dagger_\uparrow|0\rangle,\quad
|D_a\rangle=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle,\quad
|D_b\rangle=b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle .
\]

The action of \(T\) requires care with signs. In \(|1\rangle\), moving the up electron from \(a\) to \(b\) gives \(b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle=|D_b\rangle\). Moving the down electron from \(b\) to \(a\) gives

\[
a^\dagger_\downarrow b_\downarrow a^\dagger_\uparrow b^\dagger_\downarrow|0\rangle
=-a^\dagger_\downarrow a^\dagger_\uparrow|0\rangle=|D_a\rangle ,
\]

with one sign from carrying \(b_\downarrow\) past \(a^\dagger_\uparrow\) and another from reordering the two creators. In \(|2\rangle\) the same moves give \(b^\dagger_\downarrow b^\dagger_\uparrow|0\rangle=-|D_b\rangle\) and \(-a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle=-|D_a\rangle\). Hence

\[
T|1\rangle=|D_a\rangle+|D_b\rangle,\qquad
T|2\rangle=-|D_a\rangle-|D_b\rangle .
\]

Since \(T\) is Hermitian and real, it follows that

\[
T|D_a\rangle=T|D_b\rangle=|1\rangle-|2\rangle .
\]

The sum \((|1\rangle+|2\rangle)/\sqrt2\) is the triplet with zero spin projection, and \(T\) annihilates it. \(T\) also annihilates the parallel-spin states, because the target spin orbital is already filled. All three triplets therefore have energy zero for every \(t\) and \(U\).

## First derivation: diagonalization

Form the covalent singlet and the two ionic singlets,

\[
|C\rangle=\frac{|1\rangle-|2\rangle}{\sqrt2},\qquad
|I_\pm\rangle=\frac{|D_a\rangle\pm|D_b\rangle}{\sqrt2}.
\]

The relations above give

\[
T|C\rangle=\frac{2(|D_a\rangle+|D_b\rangle)}{\sqrt2}=2|I_+\rangle,
\qquad T|I_+\rangle=2|C\rangle,\qquad T|I_-\rangle=0 .
\]

The odd ionic state is thus an eigenstate with energy \(U\). The other two singlets form the block

\[
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.
\]

Its secular equation is \(E(E-U)-4t^2=0\), with roots

\[
E_\pm=\frac{U\pm R}{2},\qquad R=\sqrt{U^2+16t^2}.
\]

For \(U>0\) the order of the levels is \(E_-<0<U<E_+\), so the triplet is the first excited level. The gap is

\[
J=0-E_-=\frac{\sqrt{U^2+16t^2}-U}{2}.
\]

To find its limit with a controlled error, put \(E=-J\) into the secular equation. This gives \(J^2+UJ=4t^2\), or

\[
J=\frac{4t^2}{U+J}.
\]

Because \(J>0\), the right side is smaller than \(4t^2/U\). Using this upper bound for \(J\) in the denominator gives a lower bound:

\[
J>\frac{4t^2}{U}\,\frac{1}{1+4t^2/U^2}
>\frac{4t^2}{U}\left(1-\frac{4t^2}{U^2}\right).
\]

The last step uses \(1/(1+x)>1-x\) for \(x>0\). Dividing both bounds by \(4t^2/U\) shows that

\[
\frac{JU}{4t^2}\longrightarrow1\qquad\text{as}\qquad \frac Ut\longrightarrow\infty .
\]

The statement concerns this ratio, since \(J\) itself vanishes at fixed \(t\). The same identity gives the error of the limiting formula relative to the model's exact gap:

\[
\frac{4t^2/U}{J}-1=\frac{U+J}{U}-1=\frac JU .
\]

The next term follows from \(\sqrt{1+x}=1+x/2-x^2/8+\dots\) with \(x=16t^2/U^2\):

\[
J=\frac U2\left(\sqrt{1+x}-1\right)
=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots
\]

## Second derivation: eliminating the ionic states

The second route never solves for the full spectrum. Split an eigenstate into a part \(\psi_P\) with one electron on each metal and a part \(\psi_Q\) with a doubly occupied metal. A single hop leads from either class to the other and never stays within a class, so the eigenvalue equation separates into

\[
E\psi_P=-tT\psi_Q,\qquad (E-U)\psi_Q=-tT\psi_P .
\]

The second equation gives \(\psi_Q=tT\psi_P/(U-E)\). Inserted into the first, it yields

\[
E\psi_P=-\frac{t^2}{U-E}\,T^2\psi_P .
\]

At \(t=0\) the four singly occupied states have \(E=0\). The eigenvalues of \(T\) are \(\pm2\) and \(0\), so the hopping term can shift no level by more than \(2t\). For \(U\gg2t\) the four low levels therefore satisfy \(|E|\le2t\ll U\), and \(E\) may be dropped from the denominator at leading order. What remains is an effective Hamiltonian for singly occupied states,

\[
H_{\text{eff}}=-\frac{t^2}{U}\,T^2 .
\]

Two hops act in succession: the first creates an ionic state, and the second removes it. From the rules for \(T\),

\[
T^2|1\rangle=T(|D_a\rangle+|D_b\rangle)=2|1\rangle-2|2\rangle,
\qquad T^2|2\rangle=-2|1\rangle+2|2\rangle .
\]

In the basis \(|1\rangle,|2\rangle\) this means

\[
H_{\text{eff}}=\frac{2t^2}{U}\begin{pmatrix}-1&1\\1&-1\end{pmatrix}.
\]

The diagonal element is the energy gained by a hop out and back. The off-diagonal element describes a return in which the two spins have changed places.

This matrix is a spin interaction. For antiparallel spins \(S^z_aS^z_b=-1/4\), and the flip term \(\tfrac12(S^+_aS^-_b+S^-_aS^+_b)\) exchanges \(|1\rangle\) and \(|2\rangle\) with coefficient \(1/2\). Thus

\[
\mathbf S_a\cdot\mathbf S_b-\frac14
=\frac12\begin{pmatrix}-1&1\\1&-1\end{pmatrix}
\]

in the same basis. For parallel spins it is zero, as is \(T^2\). On all four states, therefore,

\[
H_{\text{eff}}=\frac{4t^2}{U}\left(\mathbf S_a\cdot\mathbf S_b-\frac14\right).
\]

In the singlet \(\mathbf S_a\cdot\mathbf S_b=-3/4\), and in the triplet it is \(+1/4\). The energies are \(-4t^2/U\) and zero, so the leading gap is again \(4t^2/U\).

No magnetic force between the spins has entered. The singlet is lowered because its electrons can visit the same metal briefly, while Pauli exclusion denies the triplet that excursion. If the ionic states are removed from the model, the gap disappears.

## What each derivation assumes

Diagonalization needs no small parameter. It relies on the equivalence of the two metals, which separates \(|I_-\rangle\) from the other singlets and leaves a quadratic equation. Its result holds for any \(U>0\), and it supplies both the limit and the error.

Elimination needs \(U\gg2t\), but it uses the equivalence of the metals only to give both ionic states the same energy. Suppose the site energies are \(+\Delta/2\) and \(-\Delta/2\). The singly occupied states stay at zero, while \(|D_a\rangle\) and \(|D_b\rangle\) move to \(U+\Delta\) and \(U-\Delta\). Since \(T|C\rangle=\sqrt2(|D_a\rangle+|D_b\rangle)\), each ionic state contributes \(2t^2\) divided by its energy:

\[
J\simeq\frac{2t^2}{U+\Delta}+\frac{2t^2}{U-\Delta}
=\frac{4t^2U}{U^2-\Delta^2}.
\]

This holds at leading order when \(U-|\Delta|\gg t\). Diagonalization would now require a cubic equation.

The two routes meet in the equation from which \(E\) was dropped. On the singlet \(T^2=4\), so keeping \(E=-J\) gives \(J=4t^2/(U+J)\), the identity found by diagonalization. The error of the second-order formula thus comes from measuring the ionic energy from zero instead of from the lowered singlet.

## From electron pair to coupled spins

Write the ground state as \(\cos\theta\,|C\rangle+\sin\theta\,|I_+\rangle\). Its energy is

\[
E(\theta)=-2t\sin2\theta+U\sin^2\theta
=\frac U2-\frac12\left(4t\sin2\theta+U\cos2\theta\right).
\]

The bracket is largest when \(\sin2\theta=4t/R\) and \(\cos2\theta=U/R\), where it equals \(R\). This reproduces \(E_-\). The ionic weight is

\[
w=\sin^2\theta=\frac12\left(1-\frac UR\right).
\]

For the natural orbitals, consider the spin-summed density matrix. By symmetry each site holds one electron. The off-diagonal element is half of \(\langle T\rangle=4\sin\theta\cos\theta=2\sin2\theta\), that is, \(\sin2\theta\). The eigenvectors are \(g\) and \(u\), with occupations

\[
n_g=1+\frac{4t}{R},\qquad n_u=1-\frac{4t}{R}.
\]

The effective bond order \((n_g-n_u)/2\) equals \(4t/R\). It falls from one at \(U=0\) towards \(4t/U\) at large \(U\), where both occupations approach one. The electrons are then nearly localized, yet their spins remain paired in a singlet.

At large \(U\), \(w\simeq4t^2/U^2\). The hopping energy is \(-2t\sin2\theta\simeq-8t^2/U\), and the repulsion is \(Uw\simeq4t^2/U\). Half of the hopping gain is spent on repulsion, and the other half is the gap.

## The weak-repulsion limit and the closed-shell determinant

For \(U\ll4t\), expanding \(R=4t\sqrt{1+U^2/16t^2}\) gives

\[
J=2t-\frac U2+\frac{U^2}{16t}+\dots
\]

The first two terms are what a closed-shell determinant provides. Let both electrons occupy the real orbital \(xa+yb\) with \(x^2+y^2=1\), and set \(s=2xy\). The hopping energy is \(-2ts\), and the repulsion is \(U(x^4+y^4)=U(1-s^2/2)\), so

\[
E_{\text{det}}(s)=U-2ts-\tfrac12Us^2,\qquad -1\le s\le1 .
\]

This function is concave in \(s\), so its minimum lies at an end of the interval. For \(t>0\) that end is \(s=1\), the bonding orbital, with energy \(-2t+U/2\). Compared with the triplet at zero, the determinant predicts a gap \(2t-U/2\). It changes sign at \(U=4t\), although the model's true gap remains positive. The fault lies in the fixed ionic weight of one half. In a pure singlet, reducing it requires the configuration with both electrons in \(u\), which is why the weak bond is called multireference. A determinant with different orbitals for the two spins, \(\cos\phi\,a+\sin\phi\,b\) and \(\sin\phi\,a+\cos\phi\,b\), also reduces it. Its energy \(-2t\sin2\phi+\tfrac12U\sin^22\phi\) has the minimum \(-2t^2/U\) for \(U>2t\), below the triplet, but this state is a mixture of singlet and triplet.

## A numerical case

Take the round model parameters \(t=0.01\) and \(U=0.1\) hartree, which stand for no particular compound. Then

\[
R=\sqrt{0.0100+0.0016}=0.10770\ \text{hartree},
\]

\[
J=\frac{0.10770-0.10000}{2}=0.00385\ \text{hartree},
\]

or 845 cm⁻¹. The limiting formula gives \(4(0.01)^2/0.1=0.00400\) hartree, or 878 cm⁻¹. It is too large by 3.9 percent of \(J\), in agreement with \(J/U=0.00385/0.1\). The lower bound is 0.00384 hartree.

The mixing angle is 10.9 degrees and the ionic weight 0.036. The natural occupations are 1.37 and 0.63, so the effective bond order is 0.37. A 4 percent error in the gap formula thus coexists with a bond order far from zero: the error scales as \(t^2/U^2\), the bond order as \(t/U\). The closed-shell determinant has energy \(-0.02+0.05=0.03\) hartree and places the singlet above the triplet by that amount.

The approach to the limit is shown by

| \(U/t\) | \(J/t\) | \(JU/(4t^2)\) | bond order |
|---:|---:|---:|---:|
| 1 | 1.562 | 0.390 | 0.970 |
| 4 | 0.828 | 0.828 | 0.707 |
| 10 | 0.385 | 0.963 | 0.371 |
| 20 | 0.198 | 0.990 | 0.196 |
| 100 | 0.040 | 1.000 | 0.040 |

At \(U=4t\) the limiting formula is still too large by \(J/U\approx21\) percent of \(J\). An error of one percent is reached near \(U=20t\). Further values are in the numerical output.

## Intersite repulsion and direct exchange

Two of the omitted integrals can be restored without losing the solution. An intersite repulsion \(V n_an_b\), with \(n_a\) and \(n_b\) the site populations, raises the singly occupied states by \(V\) and leaves the ionic states alone.

The direct exchange integral \(K=(ab|ab)\) enters through

\[
W_K=\frac K2\sum_{\sigma\tau}\sum_{(pq),(rs)}
p^\dagger_\sigma r^\dagger_\tau s_\tau q_\sigma ,
\]

where \((pq)\) and \((rs)\) each run over \((ab)\) and \((ba)\). Moving \(q_\sigma\) past \(r^\dagger_\tau\) in the product \(T^2\) produces this sum plus the electron number \(N\), so \(W_K=K(T^2-N)/2\) with \(N=2\). As \(T^2\) is 4 on \(|C\rangle\) and \(|I_+\rangle\) and zero on the triplets, \(W_K\) equals \(+K\) and \(-K\) respectively.

The singlet block now has diagonal elements \(V+K\) and \(U+K\), and the triplet energy is \(V-K\). Measured from \(V+K\), the block is the old one with \(U\) replaced by \(U-V\). The gap to its lower root is

\[
J=\frac{\sqrt{(U-V)^2+16t^2}-(U-V)}{2}-2K ,
\]

which approaches \(4t^2/(U-V)-2K\) for \(U-V\gg t\). The odd ionic singlet, on which \(T^2=0\), moves to \(U-K\). The lower root is therefore the lowest singlet as long as \(2K<\tfrac12\left[(U-V)+\sqrt{(U-V)^2+16t^2}\right]\). Intersite repulsion strengthens the singlet preference by making ionic states cheaper to reach. Direct exchange opposes it, and the triplet falls below this singlet when \(2K\) exceeds the first term. Within this extended model, and for \(U\gg t\), the law \(4t^2/U\) is therefore reliable when \(V\ll U\) and \(2K\ll4t^2/U\). Outside that range it can give the right gap only if the two corrections happen to cancel. A real pair of orbitals has one more integral, \(X=(aa|ab)=(bb|ab)\). It adds \(X(N-1)T\) to the Hamiltonian and so replaces \(t\) by \(t-X\) for two electrons. Because the gap depends on the square of the hopping, integrals from a calculation must be used with this effective \(t\). Orbitals outside the pair, which the model omits, change the gap further.

With \(V=0.02\) hartree added to the example, the gap rises to 0.00472 hartree. Adding \(K=0.0005\) hartree as well lowers it by \(2K=0.001\) to 0.00372 hartree. The limiting form gives \(0.005-0.001=0.004\) hartree. That this equals the earlier \(4t^2/U\) is an accident of the chosen numbers: the two corrections cancel there. Even an exchange integral two hundred times smaller than \(U\) matters, because it competes with \(4t^2/U\) and not with \(U\).

## Table of computed values

```
hopping t = 0.0100 hartree
on-site repulsion U = 0.1000 hartree
ratio U/t = 10.0
square root R = 0.1077033 hartree
lowest singlet energy = -0.0038516 hartree
triplet energy = 0.0000000 hartree
odd ionic singlet energy = 0.1000000 hartree
highest singlet energy = 0.1038516 hartree
exact model gap J = 0.0038516 hartree
exact model gap J = 845.3 cm^-1
limiting gap 4t^2/U = 0.0040000 hartree
limiting gap 4t^2/U = 877.9 cm^-1
overestimate relative to J = 3.852 percent
lower bound on J = 0.0038400 hartree
mixing angle theta = 10.901 degrees
ionic weight = 0.03576
bonding natural occupation = 1.37139
antibonding natural occupation = 0.62861
effective bond order = 0.37139
closed-shell determinant energy = 0.03000 hartree
closed-shell false gap = -0.03000 hartree
gap at U = 0, in units of t = 2.00000
table: U/t, J/t, 4t/U, J U/(4t^2), bond order (dimensionless)
   1  1.561553  4.000000  0.390388  0.970143
   2  1.236068  2.000000  0.618034  0.894427
   4  0.828427  1.000000  0.828427  0.707107
  10  0.385165  0.400000  0.962912  0.371391
  20  0.198039  0.200000  0.990195  0.196116
  40  0.099751  0.100000  0.997512  0.099504
 100  0.039984  0.040000  0.999600  0.039968
(4t^2/U - J) U^3/(16t^4) at U/t = 100: 0.99920
added intersite repulsion V = 0.0200 hartree
added direct exchange K = 0.0005 hartree
gap with V only = 0.0047214 hartree
gap with V and K = 0.0037214 hartree
limiting form 4t^2/(U-V) - 2K = 0.0040000 hartree
```
